# Self-energy and RPA correlation energy of the Hubbard dimer: a numerical check

```python
# Hubbard dimer, two electrons, direct RPA on the restricted mean-field state.
# Result under test: the G0W0 correlation self-energy
#   Sigma(z) = R [ P_b/(z - e_a - Omega) + P_a/(z - e_b + Omega) ],
#   Omega^2 = D^2 + 2 U D,  R = U^2 D/(2 Omega),  D = e_a - e_b = 2t,
# and  int_0^1 dlam/lam (1/2)Tr[Sigma_lam G0] = (Omega - D - U)/2.
# t: hopping, U: on-site repulsion, b/a: bonding/antibonding orbital,
# P_b, P_a: orbital projectors, lam: coupling strength (U -> lam U, G0 fixed).
# Energies are in units of t and measured from mid-gap.
import numpy as np
from scipy.integrate import quad_vec
from scipy.optimize import brentq

IDENTITY = np.eye(2)


def hopping_matrix(t):
    return np.array([[0.0, -t], [-t, 0.0]])


def line_integral(function):
    """Integral over the whole real line of a complex 2x2 matrix or scalar."""
    shape = np.shape(function(0.3))

    def split(x):
        value = np.ravel(function(x))
        return np.concatenate([value.real, value.imag])

    result = quad_vec(split, -np.inf, np.inf, epsabs=1e-11, epsrel=1e-10)[0]
    half = len(result) // 2
    return (result[:half] + 1j * result[half:]).reshape(shape)


t, U = 1.0, 3.0
h = hopping_matrix(t)
levels, orbitals = np.linalg.eigh(h)
e_b, e_a = levels
phi_b, phi_a = orbitals.T
D = e_a - e_b
P_b, P_a = np.outer(phi_b, phi_b), np.outer(phi_a, phi_a)


def green(w):
    """Mean-field Green function at imaginary frequency i*w."""
    return np.linalg.inv(1j * w * IDENTITY - h)


def chi0(w):
    """Spin-summed sum over states at imaginary frequency i*w."""
    pair = phi_b * phi_a
    return -4 * D / (w**2 + D**2) * np.outer(pair, pair)


def screened_part(w, u):
    """W - v from the matrix Dyson equation at imaginary frequency."""
    v = u * IDENTITY
    chi = np.linalg.solve(IDENTITY - chi0(w) @ v, chi0(w))
    return v @ chi @ v


def pole_and_residue(u):
    omega = np.sqrt(D**2 + 2 * u * D)
    return omega, u**2 * D / (2 * omega)


def sigma(z, u):
    omega, residue = pole_and_residue(u)
    return residue * (P_b / (z - e_a - omega) + P_a / (z - e_b + omega))


def half_trace(u):
    """(1/2)Tr[Sigma G0], both spins, by imaginary-frequency quadrature."""
    value = line_integral(lambda w: np.trace(sigma(1j * w, u) @ green(w)))
    return float(np.real(value)) / (2 * np.pi)


def coupling_energy(u):
    nodes, weights = np.polynomial.legendre.leggauss(16)
    lams = 0.5 * (nodes + 1)
    return sum(0.5 * wt * half_trace(lam * u) / lam
               for lam, wt in zip(lams, weights))


def rpa_matrix(hop, u):
    """Positive RPA energies and plasmon-formula energy from A and B."""
    e, c = np.linalg.eigh(hopping_matrix(hop))
    k = u * np.sum((c[:, 0] * c[:, 1])**2)
    B = k * np.ones((2, 2))
    A = (e[1] - e[0]) * IDENTITY + B
    roots = np.linalg.eigvals(np.block([[A, B], [-B, -A]])).real
    positive = np.sort(roots[roots > 0])
    assert len(positive) == 2
    return positive, 0.5 * (positive.sum() - np.trace(A))


def log_energy(u):
    def integrand(w):
        x = np.linalg.eigvalsh(u * chi0(w))
        return np.sum(np.log1p(-x) + x)
    return float(np.real(line_integral(integrand))) / (4 * np.pi)


def exact_correlation(u):
    """Exact minus restricted Hartree-Fock energy, one spin up, one down."""
    double = np.diag([1.0, 0.0, 0.0, 1.0])
    H = np.kron(h, IDENTITY) + np.kron(IDENTITY, h) + u * double
    determinant = np.kron(phi_b, phi_b)
    return np.linalg.eigvalsh(H)[0] - determinant @ H @ determinant


# Mean field: Hartree plus exchange potential is a uniform shift.
density = P_b  # one spin
mean_field = np.diag(2 * U * np.diag(density)) - U * np.diag(np.diag(density))
assert np.allclose(mean_field, U / 2 * IDENTITY, atol=1e-12)

# Bubble of two Green functions against the closed form.
s = np.array([1.0, -1.0])
for w in (0.0, 0.7, 2.5):
    bubble = line_integral(lambda x: green(x + w) * green(x).T) / np.pi
    closed = -D / (w**2 + D**2) * np.outer(s, s)
    assert np.allclose(bubble, closed, atol=1e-7)
    assert np.allclose(chi0(w), closed, atol=1e-12)

# Pole and residue against the Dyson equation and the RPA matrix.
Omega, R = pole_and_residue(U)
for w in (0.0, 0.7, 2.5):
    pole_form = -2 * Omega * R / (w**2 + Omega**2) * np.outer(s, s)
    assert np.allclose(screened_part(w, U), pole_form, atol=1e-11)
rpa_roots, E_plasmon = rpa_matrix(t, U)
assert np.allclose(rpa_roots, [D, Omega], atol=1e-7)

# Self-energy by direct convolution of G0 with W - v.
for w in (0.0, 1.0, 3.0):
    convolution = -line_integral(
        lambda x: green(w + x) * screened_part(x, U)) / (2 * np.pi)
    assert np.allclose(convolution, sigma(1j * w, U), atol=1e-7)
    if w == 1.0:
        sigma_conv = phi_b @ convolution @ phi_b
sigma_form = phi_b @ sigma(1j, U) @ phi_b

# Trace, coupling integral, and two other routes to the RPA energy.
E_int = half_trace(U)
assert abs(E_int + U / 2 * (1 - D / Omega)) < 1e-7
E_coupling = coupling_energy(U)
E_log = log_energy(U)
assert abs(E_coupling - E_plasmon) < 1e-7
assert abs(E_log - E_plasmon) < 1e-7
assert abs(E_plasmon - (Omega - D - U) / 2) < 1e-7

# Interaction and hopping parts against parameter derivatives.
step = 1e-3
dU = (rpa_matrix(t, U + step)[1] - rpa_matrix(t, U - step)[1]) / (2 * step)
dt = (rpa_matrix(t + step, U)[1] - rpa_matrix(t - step, U)[1]) / (2 * step)
assert abs(U * dU - E_int) < 1e-5
assert abs(t * dt - (E_plasmon - E_int)) < 1e-5

# Weak coupling: factors of two; crossing with the exact energy.
small = 0.01
ratio_exact = rpa_matrix(t, small)[1] / exact_correlation(small)
ratio_trace = half_trace(small) / rpa_matrix(t, small)[1]
assert abs(ratio_exact - 2) < 0.02 and abs(ratio_trace - 2) < 0.02


def difference(u):
    return rpa_matrix(t, u)[1] - exact_correlation(u)


crossing = brentq(difference, 1.0, 8.0)
assert abs(crossing - 3 * t) < 1e-6
assert all(difference(u) < 0 for u in np.linspace(0.1, 2.9, 29))
assert all(difference(u) > 0 for u in np.linspace(3.1, 40.0, 100))

print("All energies in units of t, measured from mid-gap")
print(f"hopping t = {t:.4f}, repulsion U = {U:.4f}")
print(f"bonding level = {e_b:.4f}, antibonding level = {e_a:.4f}")
print(f"bare gap D = {D:.4f}")
print(f"uniform mean-field shift (removed) = {mean_field[0, 0]:.4f}")
print(f"RPA pole Omega = {Omega:.4f}")
print(f"RPA matrix roots = {rpa_roots[0]:.4f}, {rpa_roots[1]:.4f}")
print(f"residue R (units t^2) = {R:.4f}")
print(f"pole of bonding Sigma = {e_a + Omega:.4f}")
print(f"pole of antibonding Sigma = {e_b - Omega:.4f}")
print(f"Sigma_bb at bonding level = {phi_b @ sigma(e_b, U) @ phi_b:.4f}")
print(f"Sigma_aa at antibonding level = {phi_a @ sigma(e_a, U) @ phi_a:.4f}")
print(f"Sigma_bb(i t), convolution = {sigma_conv:.6f}")
print(f"Sigma_bb(i t), pole formula = {sigma_form:.6f}")
print("lambda, Omega_lambda, (1/2)Tr[Sigma G0], same divided by lambda")
for lam in (0.25, 0.50, 0.75, 1.00):
    trace_value = half_trace(lam * U)
    print(f"  {lam:.2f}  {pole_and_residue(lam * U)[0]:.6f}"
          f"  {trace_value:.6f}  {trace_value / lam:.6f}")
print(f"E_c, coupling integral = {E_coupling:.8f}")
print(f"E_c, plasmon formula = {E_plasmon:.8f}")
print(f"E_c, logarithmic frequency formula = {E_log:.8f}")
print(f"interaction part at lambda = 1: {E_int:.6f}")
print(f"hopping part = {E_plasmon - E_int:.6f}")
print("U, E_c coupling integral, E_c plasmon, E_c exact")
for u in (1.0, 3.0, 8.0):
    e_coupling, e_plasmon = coupling_energy(u), rpa_matrix(t, u)[1]
    assert abs(e_coupling - e_plasmon) < 1e-7
    print(f"  {u:.1f}  {e_coupling:.6f}  {e_plasmon:.6f}"
          f"  {exact_correlation(u):.6f}")
print(f"U where RPA and exact E_c cross = {crossing:.6f}")
print(f"U = {small}: ratio RPA/exact E_c = {ratio_exact:.4f}")
print(f"U = {small}: ratio (1/2)Tr[Sigma G0]/E_c = {ratio_trace:.4f}")
print("PASS")
```

It prints:

```
All energies in units of t, measured from mid-gap
hopping t = 1.0000, repulsion U = 3.0000
bonding level = -1.0000, antibonding level = 1.0000
bare gap D = 2.0000
uniform mean-field shift (removed) = 1.5000
RPA pole Omega = 4.0000
RPA matrix roots = 2.0000, 4.0000
residue R (units t^2) = 2.2500
pole of bonding Sigma = 5.0000
pole of antibonding Sigma = -5.0000
Sigma_bb at bonding level = -0.3750
Sigma_aa at antibonding level = 0.3750
Sigma_bb(i t), convolution = -0.432692-0.086538j
Sigma_bb(i t), pole formula = -0.432692-0.086538j
lambda, Omega_lambda, (1/2)Tr[Sigma G0], same divided by lambda
  0.25  2.645751  -0.091527  -0.366107
  0.50  3.162278  -0.275658  -0.551317
  0.75  3.605551  -0.500962  -0.667950
  1.00  4.000000  -0.750000  -0.750000
E_c, coupling integral = -0.50000000
E_c, plasmon formula = -0.50000000
E_c, logarithmic frequency formula = -0.50000000
interaction part at lambda = 1: -0.750000
hopping part = 0.250000
U, E_c coupling integral, E_c plasmon, E_c exact
  1.0  -0.085786  -0.085786  -0.061553
  3.0  -0.500000  -0.500000  -0.500000
  8.0  -2.000000  -2.000000  -2.472136
U where RPA and exact E_c cross = 3.000000
U = 0.01: ratio RPA/exact E_c = 1.9901
U = 0.01: ratio (1/2)Tr[Sigma G0]/E_c = 1.9950
PASS
```
